Why the majority element usually diffuses faster in ordered L1₂ compounds

**Q:** We grow layers of an ordered A₃B compound with the L1₂ structure, and I am told to expect A to diffuse faster than B. Both kinds of atom exchange places with the same vacancies. What distinguishes them?

**A:** The sites they are allowed to use. Take the cubic cell with lattice constant a. B lives on the corners, which I call β, and A on the face centres, which I call α. From a corner, the twelve nearest neighbours lie at

(a/2)(±1, ±1, 0), (a/2)(±1, 0, ±1), (a/2)(0, ±1, ±1),

and all twelve are face centres. Now start from the face centre at (a/2)(0, 1, 1). The four steps (a/2)(0, ±1, ±1) end on corners. The other eight end on face centres. Hence

α site: 8 α neighbours and 4 β neighbours
β site: 12 α neighbours and 0 β neighbours.

The α sites form one connected network. The β sites have no bonds among themselves. With nearest-neighbour jumps, an A atom can cross the crystal without leaving its own sublattice. A B atom leaving its home must land on an α site and become an antisite atom.

**Q:** That matters only if antisites are costly. How do you count the cost?

**A:** With nearest-neighbour pair energies e_AA, e_AB and e_BB. On a filled lattice every atom has twelve bonds, so

2N_AA + N_AB = 12N_A
2N_BB + N_AB = 12N_B.

The second line gives N_AB = 12N_B − 2N_BB. Put into the first, it gives N_AA = 6N_A − 6N_B + N_BB. The energy is then

E = constant + V N_BB, V = e_AA + e_BB − 2e_AB.

At fixed composition V alone matters, and V > 0 favours order. With a vacancy present, the separate pair energies matter too. I choose e_AA = e_AB = 0 and e_BB = V, with no energy for bonds to a vacancy. An A atom then exchanges with a vacancy at no energy cost.

In perfect order there are no B–B bonds. The same is true of the DO₂₂ arrangement, so nearest-neighbour energies alone do not single out L1₂; I take L1₂ as given. Move a B atom to a distant α site and put the displaced A atom on the empty corner. The B atom now has four B neighbours, so the antisite pair costs 4V. If the two antisites are adjacent, one of those four corners holds the A atom, and the cost is 3V.

I take V = 0.12 eV, which gives 0.48 eV for the separated pair and 0.36 eV for the adjacent one.

**Q:** What happens when a B atom does jump into an α vacancy?

**A:** It usually goes back. Let a jump that changes the energy by ΔE have the rate

rate = w exp(−ΔE/2kT),

where kT is an energy and w is the rate of a neutral exchange. Forward and backward rates have the ratio exp(−ΔE/kT), as detailed balance requires. I use the same w for A and B, so no difference in intrinsic mobility is built in.

After the B jump, one of its four β neighbours is the new vacancy, so ΔE = 3V. At 500 K, kT = 0.0431 eV and 3V/2kT = 0.18/0.0431 ≈ 4.2. The jump out is slowed to about 0.015w, and the return is sped up to about 65w. The eleven A atoms around the β vacancy compete at rate w each, so the very next jump brings the B atom back with probability

65/(65 + 11) ≈ 0.86.

**Q:** Then give me the diffusivity of A.

**A:** Start with a vacancy on α in a well-ordered crystal. It makes 8w jumps per unit time, each of squared length a²/2. The eight displacements come in opposite pairs with equal rates, so the next jump has zero mean whatever came before. Cross terms between jumps vanish, and

D_V = (1/6)(8w)(a²/2) = (2/3)a²w.

A marked A atom moves only when a vacancy is beside it. If c_V is the vacant fraction of α sites, its jump rate is 8wc_V. Its jumps are correlated, because the vacancy that has just moved it may move it back. Therefore

D_A = f c_V (2/3)a²w.

**Q:** Where does f come from?

**A:** From following one marked atom and one vacancy. A state i records the vacancy's position relative to the atom and the orientation of the atom's face. Let Γ_ij be the jump rate and d_ij the atom's displacement, which is zero unless atom and vacancy exchange. The rates are symmetric, so all states are equally likely. The mean velocity in state i is

b_i = Σ_j Γ_ij d_ij.

Let Q be the matrix that evolves averages in time. After a jump into state j, the mean velocity a time τ later is (exp(Qτ)b)_j. The correlation between that jump and later motion is therefore the state average of Σ_j Γ_ij d_ij · (exp(Qτ)b)_j.

Reversing a jump reverses its displacement, so d_ij = −d_ji, while Γ_ij = Γ_ji. It follows that Σ_i Γ_ij d_ij = −b_j, and the correlation equals −⟨b · exp(Qτ)b⟩. The same antisymmetry makes the average of b zero, so the time integral exists and gives (−Q)⁻¹ acting on b. Each pair of jumps enters the squared displacement twice:

⟨R²⟩/t = ⟨Σ_j Γ_ij d_ij²⟩ − 2⟨b · (−Q)⁻¹b⟩.

Dividing by 6,

D = (1/6)⟨Σ_j Γ_ij d_ij²⟩ − (1/3)⟨b · (−Q)⁻¹b⟩.

The first term is the uncorrelated diffusivity, and f is D divided by it. For a periodic cell of 256 sites, f = 0.694; larger cells bring it down to 0.689, a change of less than 1 percent. A kinetic simulation of the whole alloy at 250 K, which knows only bond energies and jump rates, gave 1.001 times the D_A computed this way.

**Q:** And B?

**A:** Consider an isolated B atom already on α. Every α site gives it four B neighbours, so its exchanges with an α vacancy are neutral. It moves just as a marked A atom does. Let p be the fraction of B atoms on α. The others stay at home apart from brief excursions. Averaging the squared displacement over all B atoms gives

D_B = p D_A + (1 − p)·0 = p D_A.

This holds for strong order and few antisites, when antisites do not obstruct one another and exchanges between the two groups add no lasting correlation.

I tried it on a slightly B-rich cell with 66 B atoms, two of them placed on α because the corners were full. At 250 K, p = 0.0303 and the simulated D_B/D_A was 0.0320. Their quotient is 1.06. I estimate the sampling scatter at about 5 percent, so the result agrees with the law.

**Q:** My crystal is nominally stoichiometric. Does it have any B atoms on α?

**A:** Thermal ones. Let there be N corners, 3N face centres and n separated antisite pairs. Their free energy is

F = 4Vn − kT ln{[N!/(n!(N − n)!)] [(3N)!/(n!(3N − n)!)]}.

With Stirling's formula, setting dF/dn = 0 gives

4V = kT ln[(N − n)(3N − n)/n²].

For n much smaller than N this becomes n² = 3N² exp(−4V/kT). There are N atoms of B, so

p = n/N = √3 exp(−2V/kT).

At 300 K the formula gives 1.61 × 10⁻⁴. Equilibrium sampling of a large cell near stoichiometry gave 1.70 × 10⁻⁴. At 500 K the formula gives 0.0066, but sampling gave 0.0115, about 1.7 times as much.

Part of the excess comes from adjacent pairs, which cost 3V. Each corner has twelve places for the partner, so they add

12[exp(−3V/kT) − exp(−4V/kT)] ≈ 0.0026

to p. The subtraction removes what the formula for independent antisites has already counted. This brings p to about 0.009. I would attribute the remainder to larger clusters, but I have not isolated them.

A small stoichiometric cell at 500 K gave D_B/D_A of about 0.007. Few antisite pairs coexist there, so I use that run only to show that D_B is far below D_A, not as a precise test of the law.

**Q:** What if the crystal is rich in A instead?

**A:** For a small excess at low temperature, B antisites become rarer. With unequal numbers n_B of B atoms on α and n_A of A atoms on β, the same minimisation gives n_B n_A = 3N² exp(−4V/kT). If excess A fills a fraction x of the corners, and x is much larger than the thermal value, n_A ≈ xN and

p ≈ (3/x) exp(−4V/kT).

In this range the antisite contribution to D_B falls as 1/x. The range is narrow, because an A atom on a corner lowers the cost of a B antisite beside it by V. The formula therefore also needs 4x exp(V/kT) to be much smaller than 1. At 500 K exp(V/kT) is about 16, which leaves no room above the thermal value, and excess A makes B antisites only slightly rarer there: p falls from 0.0115 to about 0.008 near x = 0.025 and is no lower at x = 0.04. Other jump sequences may then carry the B atoms, so pD_A should not be taken as their total diffusivity.

**Q:** How do you know the α network is the cause, rather than something else about order?

**A:** I closed the α–α bonds in the simulation and kept the temperature, composition and energies fixed. In the B-rich cell at 500 K, D_A fell to about 1 percent of its former value or less. The network is what makes A mobile.

B antisites had been using the same network, so D_B fell as well, by a factor of 20 to 30. The ratio D_B/D_A rose well above 0.045, but its value is poorly determined because motion is so slow. The single run listed below gave about 0.2, while an average over about a hundred shorter runs started from order gives about 3, with D_A near 0.05 percent of its former value. Most or all of the advantage of A goes with the network, and these runs do not settle which species is faster without it.

Heating is the other comparison. At 1000 K the same cell had lost its order: p was 0.76, close to the random value of 0.75, and D_B/D_A had risen to 0.72.

**Q:** Could B win simply by having a lower jump barrier?

**A:** Not through a few B antisites alone. If a B antisite exchanges very quickly with its vacancy, the two mostly swap back and forth. Further progress must wait for A atoms to move the vacancy around. In the two-particle calculation, making the B exchange ten times faster raises D_B by a factor of 2.67 in the 256-site cell and 2.63 in larger ones. In the fast-exchange limit the gain levels off at about 3.3, or 3.2 in larger cells. With few antisites, that does not close the gap. This calculation leaves out the B atoms that jump from their corners. A lower barrier speeds them up too, so the gain in the whole alloy can be larger.

Attraction between vacancies and B antisites can also help B, because it brings the vacancy to the B atom more often. If I count only that increase, exp(E_b/kT) for a binding energy E_b, parity at 500 K would need

E_b ≈ kT ln(1/0.0454) ≈ 0.13 eV.

That is an underestimate. The α neighbours of a B antisite belong to two octahedra, each made of the six face centres of one cubic cell. A vacancy that stays beside the B atom can only carry it around one octahedron, and must break away before the B atom can go farther. If binding slows the escape by exp(−E_b/kT) and leaves the capture rate unchanged, the slower escape cancels the larger number of bound vacancies. The gain then levels off, and attraction alone may never bring parity.

A direct jump between corners is another possible escape. If its barrier were 0.5 eV higher, an assumed value, its rate would carry a factor of 9 × 10⁻⁶ at 500 K, and it would still need a vacant corner.

**Q:** Put lengths on this for the B-rich crystal at 500 K.

**A:** I take a = 3.75 Å, a vacancy formation energy of 1.0 eV, a migration energy of 0.9 eV and an attempt frequency of 10¹³ s⁻¹. Then

c_V = exp(−1.0 eV/kT) = 8.33 × 10⁻¹¹
w = 10¹³ s⁻¹ × exp(−0.9 eV/kT) = 8.48 × 10³ s⁻¹.

Using the ordered-limit expression for A,

D_A = 0.694 × (2/3) × 3.75² × 8.48 × 10³ × 8.33 × 10⁻¹¹
 = 4.6 × 10⁻⁶ Å²/s = 4.6 × 10⁻²² cm²/s.

The simulated ratio is 0.0454, so

D_B = 0.0454 D_A = 2.1 × 10⁻⁷ Å²/s = 2.1 × 10⁻²³ cm²/s.

The root-mean-square displacement along one axis is √(2Dt). After one year it is 17 Å, or 1.7 nm, for A and 3.6 Å, or 0.36 nm, for B.

The B value is an average over unlike atoms. Over short times, a few B atoms travel about as far as A while most remain at home, and a tracer profile has a narrow core and a weak, broad part. The roles are not permanent, however: a B antisite can fill a corner that another B atom has just left. Over a year at 500 K such trades are common, so many B atoms take a turn on the α network and the division into two groups blurs.

The simulated ratio was measured over intervals in which an A atom makes about 21 jumps. In a year it makes 8wc_Vt ≈ 180, so the yearly B length assumes that no slower correlation intervenes. At this temperature p = 0.0373, and the ratio is 1.22 times p. The simple law is thus about 20 percent low here.

**Q:** What does the ratio mean for a growing layer?

**A:** Let c_i be the concentration and μ_i the chemical potential of species i. Neglecting cross terms between the fluxes and correlations between different atoms of the same kind,

J_i = −(c_i D_i/kT)∇μ_i.

At constant temperature and pressure, with vacancies in equilibrium, the Gibbs–Duhem relation gives c_A∇μ_A = −c_B∇μ_B. The concentrations therefore cancel from the flux ratio:

|J_A|/|J_B| = D_A/D_B = 1/0.0454 ≈ 22.

The value 22 belongs to the B-rich crystal at 500 K. It is a low estimate. The collective motion of A is faster than tracer motion by about 1/f ≈ 1.44, and the cross term drags B antisites along with the A flow, which weakens the opposing B flux. With these terms kept, the ratio in this model is about 34. Composition varies across a growing layer, and the ratio varies with it.

If lattice diffusion controls growth between A and a B-rich reactant, most new A₃B forms on the B-rich side, where the A atoms arrive.

**Q:** Would you trust these numbers for Cu₃Au?

**A:** As a regime, not as a prediction. Cu is its majority element, its lattice constant is roughly 3.7 Å, and it loses long-range order at roughly 660 K, so 500 K lies in the ordered range. The energies I used are round values of a plausible size. An error of 0.1 eV in the sum of formation and migration energies changes D_A by exp(0.1/0.0431), about a factor of ten.

A film that contains grain boundaries also breaks the assumption of a perfect lattice. Suppose, for illustration, that boundaries fill 1 percent of the cross-section and conduct 10⁶ times faster. For steady flow along the boundaries, the average diffusivity rises by about 10⁴. That average does not describe a typical atom. With only 1.7 nm of lattice motion in a year, most A atoms in grains tens of nanometres wide never reach a boundary, while the few that do travel much farther. The sublattice argument does not fix the ratio of A to B along such boundaries.

For a layer in which lattice diffusion does dominate, the rule is a sound first expectation when order is strong, B antisites are few and they do not bind vacancies strongly. The numerical output below lists the values behind these estimates.

Computed results

```
INPUTS (rough regime of Cu3Au)
lattice constant: 3.75 angstrom
B-B bond energy V: 0.12 eV
vacancy formation, migration: 1.0, 0.9 eV
attempt frequency: 1.0e+13 1/s
temperature of use: 500 K, kT = 0.0431 eV
GEOMETRY AND ENERGY
alpha neighbours of an alpha site: 8
beta neighbours of a beta site: 0
connected pieces, alpha network: 1
connected pieces, beta network: 64 (64 sites)
antisite pair, adjacent: 0.36 eV
antisite pair, separated: 0.48 eV
MOTION ON ALPHA (cell of 256 sites)
correlation factor f, Markov chain: 0.694
simulated D_A / Markov-chain D_A, 250 K: 1.001
LIMITING LAW, B-rich cell
B content of atoms: 25.88 percent
p at 250 K: 0.0303
D_B/D_A at 250 K: 0.0320
(D_B/D_A)/p at 250 K: 1.06
p at 500 K: 0.0373
D_B/D_A at 500 K: 0.0454
(D_B/D_A)/p at 500 K: 1.22
STOICHIOMETRIC CRYSTAL
small cell, 500 K: D_B/D_A = 0.00655
small cell, 500 K: p = 0.00688
p at 300 K, mass action: 1.610e-04
p at 300 K, large-cell sampling: 1.702e-04
p at 500 K, mass action: 0.0066
p at 500 K, large-cell sampling: 0.0115
CAUSES, B-rich cell
D_A with alpha-alpha bonds closed / open: 1.05e-02
D_B/D_A with alpha-alpha bonds closed: 0.211
D_B/D_A at 1000 K: 0.723
p at 1000 K (random: 0.75): 0.759
EXAMPLE RESULTS, B-rich crystal
vacancy fraction on alpha: 8.33e-11
exchange rate w: 8.48e+03 1/s
D_A: 4.60e-06 angstrom^2/s = 4.60e-22 cm^2/s
D_B: 2.09e-07 angstrom^2/s = 2.09e-23 cm^2/s
A length, one year: 17.03 angstrom = 1.703 nm
B length, one year: 3.63 angstrom = 0.363 nm
NEGLECTED EFFECTS
gain in D_B if B exchanges 10 times faster: 2.67
largest gain in D_B from faster exchange: 3.27
rough binding for parity: 0.133 eV
direct beta-beta jump, assumed 0.5 eV extra barrier: rate factor 9.1e-06
```
